The Dirac calculation of magnetic shielding considered here expands the wave function in two basis sets: two-component large functions $\chi_i$ and two-component small functions $\phi_k$. The choice of the $\phi_k$ decides whether the diamagnetic energy survives in full. A model with one Gaussian shows this in closed form.

\section*{The general statement}

Atomic units are used, the electron has charge $-1$, and energies are counted from the rest energy. With $\vec\pi=\vec p+\vec A$, the matrix equations for the large and small coefficients $a$ and $b$ are
\begin{equation}
Va+c\,\Pi b=ESa,\qquad c\,\Pi^\dagger a+(W-2c^2G)b=EGb .
\label{dirac}
\end{equation}
Here $\Pi_{ik}=\langle\vec\sigma\cdot\vec\pi\,\chi_i|\phi_k\rangle$, $S$ and $G$ are the overlap matrices of the large and small functions, and $V$ and $W$ are the matrices of the scalar potential. The small functions are linearly independent, and $\vec\sigma\cdot\vec p\,\chi_i$ and $\vec\sigma\cdot\vec A\,\chi_i$ are square integrable.

Let $c\to\infty$ with $E$, $\vec A$ and all matrices fixed. The second equation gives $cb\to\frac12G^{-1}\Pi^\dagger a$. Inserted in the first, this yields the kinetic matrix
\begin{equation}
T_{ij}=\frac12\langle\vec\sigma\cdot\vec\pi\,\chi_i|P|\vec\sigma\cdot\vec\pi\,\chi_j\rangle ,
\label{T}
\end{equation}
where $P$ projects on the span of the $\phi_k$. A common factor such as $1/2c$ in the $\phi_k$ leaves $P$ unchanged and is dropped.

\textbf{Magnetic balance} takes $\phi_k=\vec\sigma\cdot\vec\pi\,\chi_k$. Then $P$ acts as the identity in (\ref{T}), and $T$ is the matrix of $(\vec\sigma\cdot\vec\pi)^2/2$.

\textbf{Restricted kinetic balance} takes $\phi_k=\vec\sigma\cdot\vec p\,\chi_k$. Now $P\,\vec\sigma\cdot\vec p\,\chi_k=\vec\sigma\cdot\vec p\,\chi_k$, so the terms of order zero and one in $\vec A$ are intact. The quadratic term becomes $\frac12\langle\vec\sigma\cdot\vec A\,P\,\vec\sigma\cdot\vec A\rangle$. Since $P$ is a projector and $(\vec\sigma\cdot\vec A)^2=A^2$, every $\chi$ in the large basis obeys
\begin{equation}
\frac12\langle\vec\sigma\cdot\vec A\,P\,\vec\sigma\cdot\vec A\rangle\le\frac12\langle A^2\rangle .
\label{bound}
\end{equation}

\section*{One Gaussian, two spins}

The model ion has one electron pair in $g=(2a/\pi)^{3/4}e^{-ar^2}$, centred on the nucleus. The large basis is $g\uparrow$ and $g\downarrow$. A uniform field $B$ along $z$ has $\vec A=\frac B2(-y,x,0)$. For spin up,
\begin{equation}
\vec\sigma\cdot\vec p\,g\uparrow=2ia\,g\,[z\uparrow+(x+iy)\downarrow],\qquad
\vec\sigma\cdot\vec A\,g\uparrow=\frac{iB}{2}\,g\,(x+iy)\downarrow .
\label{functions}
\end{equation}
With $\langle x^2\rangle=\langle y^2\rangle=\langle z^2\rangle=1/4a$, the squared norms are $3a$ and $B^2/8a$, and the overlap is $B/2$. Equation (\ref{T}) then gives, for magnetic (M) and kinetic (K) balance,
\begin{equation}
T_{\rm M}=\frac{3a}{2}+\frac B2+\frac{B^2}{16a},\qquad
T_{\rm K}=\frac{(3a+B/2)^2}{6a}=\frac{3a}{2}+\frac B2+\frac{B^2}{24a}.
\label{TMK}
\end{equation}
Spin down has the opposite sign of $B/2$. Without a scalar potential, (\ref{dirac}) can also be solved at finite $c$. Its upper root is
\begin{equation}
E=c^2\left(\sqrt{1+2T/c^2}-1\right)\to T\qquad(c\to\infty),
\end{equation}
with $T=T_{\rm M}$ or $T_{\rm K}$.

The first two terms in (\ref{TMK}) agree. The quadratic term of kinetic balance is $2/3$ of the full one, in accord with (\ref{bound}). The lost third belongs to the part of $\vec\sigma\cdot\vec A\,g\uparrow$ outside the kinetic span,
\begin{equation}
(1-P)\,\vec\sigma\cdot\vec A\,g\uparrow=\frac{iB}{6}\,g\,[(x+iy)\downarrow-2z\uparrow],
\end{equation}
half of whose squared norm is $B^2/48a=B^2/16a-B^2/24a$. Adding this function and its spin-down partner to the kinetic set restores the full term.

\section*{Shielding of the nucleus}

A nuclear moment $\mu$ along $z$ adds the vector potential $\alpha^2\mu f(r)(-y,x,0)$, where $\alpha$ is the fine-structure constant, kept at its value. The choice $f=(r^2+d^2)^{-3/2}$ keeps $\vec\sigma\cdot\vec A\,g$ square integrable; $d\to0$ is taken at the end. The shielding $s$ is the coefficient of $\mu B$ in the energy of the pair. Terms linear in the fields cancel between the two spins, and there is no empty orbital to mix in.

Magnetic balance gives $s_{\rm M}=\alpha^2\langle f(x^2+y^2)\rangle$. For kinetic balance, the overlap of $\vec\sigma\cdot\vec p\,g\uparrow$ with the nuclear term is $2a\alpha^2\mu\langle f(x^2+y^2)\rangle$. Multiplying it by the overlap $B/2$, dividing by $3a$ and summing over both spins gives $\frac23s_{\rm M}\mu B$. As $d\to0$,
\begin{equation}
s_{\rm M}=\frac{4\alpha^2}{3}\sqrt{\frac{2a}{\pi}},\qquad
s_{\rm K}=\frac{8\alpha^2}{9}\sqrt{\frac{2a}{\pi}} .
\label{shield}
\end{equation}
The bound (\ref{bound}) concerns the quadratic term of one total $\vec A$. It does not fix the sign of the error in a product of two different fields; here that sign follows from (\ref{shield}).

\section*{Numbers}

Take an assumed exponent $a=$ 0.1 in atomic units and a field of 10 T. The values are those of the model.

\begin{center}
\begin{tabular}{lll}
Quantity for the pair & Magnetic & Kinetic\\ \hline
Diamagnetic energy (eV) & 6.16 × 10⁻⁸ & 4.10 × 10⁻⁸\\
Shielding (ppm) & 17.9 & 11.9
\end{tabular}
\end{center}

Kinetic balance with this basis lowers the shielding by 5.97 ppm. Magnetic balance removes the error with the same number of small functions, two.